# Safeguarded Newton solution of the undoped double-gate film equation: a program that tests the result

```python
"""Undoped symmetric double-gate film: safe solution of its gate equation.

Result under test: for r > 0 and every real u the equation
    ln(beta) - ln(cos(beta)) + 2 r beta tan(beta) = u,  0 < beta < pi/2,
has one root, found by bracketed Newton iteration in z = ln(tan(beta)).
r = (eps_s t_ox)/(eps_ox t_s); u = gate voltage/(2 vt) - c;
c = ln[(2/t_s) sqrt(2 eps_s vt/(q n_i))]; vt = kT/q.
Total electrons per area: N = 8 eps_s vt beta tan(beta)/(q t_s).
Internal units: nm, V, eV, and charge in units of q.  Gate work-function
offset and electron quasi-Fermi potential are zero.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import expit


def gate_function(z, r):
    """Left side of the gate equation and its slope with respect to z."""
    t = math.exp(z)
    beta = math.atan(t)
    root = math.hypot(1.0, t)
    cosine, sine = 1.0 / root, t / root
    ratio = beta / sine if t > 0 else 1.0
    value = z + math.log(ratio) + 2 * r * beta * t
    slope = (1 + cosine * (1 / ratio - cosine)
             + 2 * r * (beta * t + sine**2))
    return value, slope


def bracket(u, r):
    a = u - math.log(math.pi / 2)
    low = a - float(np.logaddexp(0.0, a + math.log(math.pi * r)))
    high = u
    if u > 0:
        high = min(u, max(0.0, math.log(2 * u / (math.pi * r))))
    return low, high


def solve_gate(u, r, start_low=False):
    """Return z, list of (z, residual), and number of bisections."""
    low, high = bracket(u, r)
    z = low if start_low else high
    previous, history, bisections = math.inf, [], 0
    for _ in range(200):
        value, slope = gate_function(z, r)
        residual = value - u
        history.append((z, residual))
        if abs(residual) <= 1e-13 * (1 + abs(u)):
            return z, history, bisections
        if residual > 0:
            high = z
        else:
            low = z
        newton = z - residual / slope
        if low <= newton <= high and abs(residual) <= 0.5 * previous:
            z = newton
        else:
            z = 0.5 * (low + high)
            bisections += 1
        previous = abs(residual)
    raise RuntimeError("gate equation did not converge")


# High-precision tests use the original equation, not its rewritten form.
mp.mp.dps = 60


def original_equation(z, r):
    beta = mp.atan(mp.exp(z))
    return mp.log(beta) - mp.log(mp.cos(beta)) + 2 * r * beta * mp.tan(beta)


for r_test in (0.0, 0.45, 30.0):
    for z_test in (-5.0, -1.0, 0.0, 1.0, 3.0, 10.0):
        slope_mp = mp.diff(lambda x: original_equation(x, mp.mpf(r_test)),
                           mp.mpf(z_test))
        assert slope_mp >= 1
        slope = gate_function(z_test, r_test)[1]
        assert abs(slope / float(slope_mp) - 1) < 1e-11

most_evaluations = {False: 0, True: 0}
total_bisections = {False: 0, True: 0}
case_count = 0
for r_test in (1e-12, 1e-3, 0.45, 30.0, 1e6):
    for u_test in (-1e4, -50.0, -3.0, 0.0, 0.5, 5.0, 20.0, 200.0, 1e6):
        case_count += 1
        r_mp, u_mp = mp.mpf(r_test), mp.mpf(u_test)
        z_low, z_high = bracket(u_test, r_test)
        tiny = mp.mpf("1e-40")
        assert original_equation(mp.mpf(z_low), r_mp) <= u_mp + tiny
        assert original_equation(mp.mpf(z_high), r_mp) >= u_mp - tiny
        for from_low in (False, True):
            z_test, history, count = solve_gate(u_test, r_test, from_low)
            margin = mp.mpf(1e-12 * (1 + abs(z_test)))
            assert original_equation(mp.mpf(z_test) - margin, r_mp) < u_mp
            assert original_equation(mp.mpf(z_test) + margin, r_mp) > u_mp
            most_evaluations[from_low] = max(most_evaluations[from_low],
                                             len(history))
            total_bisections[from_low] += count
assert max(most_evaluations.values()) <= 60
assert total_bisections[True] > 0

# Storing beta near pi/2 loses digits that z retains.
beta_storage_error = 0.0
for u_test in np.linspace(100, 300, 21):
    t_test = math.exp(solve_gate(float(u_test), 1e-12)[0])
    error = abs(math.tan(math.atan(t_test)) / t_test - 1)
    beta_storage_error = max(beta_storage_error, error)
assert beta_storage_error > 1e-4

# Unbounded Newton in z can request an exponential beyond double range.
z_low = bracket(1e6, 0.45)[0]
value, slope = gate_function(z_low, 0.45)
unbounded_z = z_low + (1e6 - value) / slope
assert unbounded_z > math.log(np.finfo(float).max)

# Silicon fin, rough typical parameters.
temperature = 300.0
film_nm, oxide_nm = 10.0, 1.5
k_silicon, k_oxide = 11.7, 3.9
ni_cm3 = 1.0e10
mass_l, mass_t = 0.916, 0.19
gap_ev = 1.12
barrier_ev, mass_oxide = 3.1, 0.4
vt300 = sc.k * temperature / sc.e
ni300 = ni_cm3 * 1e-21
eps_s = k_silicon * sc.epsilon_0 / sc.e * 1e-9
cox = k_oxide * sc.epsilon_0 / sc.e * 1e-9 / oxide_nm
r_film = k_silicon * oxide_nm / (k_oxide * film_nm)
hbar2_2m = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
TO_CM2 = 1e14


def film_state(gate_v, vt=vt300, ni=ni300):
    c = math.log(2 / film_nm * math.sqrt(2 * eps_s * vt / ni))
    u = gate_v / (2 * vt) - c
    z, history, _ = solve_gate(u, r_film)
    t = math.exp(z)
    beta = math.atan(t)
    return dict(c=c, u=u, z=z, history=history, beta=beta,
                gap=math.atan(math.exp(-z)),
                sheet=8 * eps_s * vt / film_nm * beta * t,
                centre=2 * vt * (c + math.log(beta)),
                surface=2 * vt * (c + math.log(beta * math.hypot(1, t))))


# Independent finite-volume Poisson solver over the whole film.
nodes = 801
step_nm = film_nm / (nodes - 1)
weights = np.full(nodes, step_nm)
weights[[0, -1]] *= 0.5


def solve_poisson(density, gate_v, initial):
    psi = initial.copy()
    coupling = eps_s / step_nm
    for _ in range(200):
        n, dn = density(psi)
        flux = coupling * np.diff(psi)
        residual = -weights * n
        residual[:-1] += flux
        residual[1:] -= flux
        residual[[0, -1]] += cox * (gate_v - psi[[0, -1]])
        matrix = np.zeros((3, nodes))
        matrix[0, 1:] = coupling
        matrix[2, :-1] = coupling
        matrix[1] = -2 * coupling - weights * dn
        matrix[1, [0, -1]] += coupling - cox
        change = solve_banded((1, 1), matrix, -residual)
        psi += change
        if np.max(np.abs(change)) < 1e-10:
            return psi, float(weights @ density(psi)[0])
    raise RuntimeError("Poisson equation did not converge")


def boltzmann_density(psi):
    n = ni300 * np.exp(psi / vt300)
    return n, n / vt300


gate_voltages = (0.2, 0.4, 0.6, 0.8, 1.0)
states = {}
largest_charge_error = 0.0
for gate_v in gate_voltages:
    state = states[gate_v] = film_state(gate_v)
    psi, sheet = solve_poisson(boltzmann_density, gate_v,
                               np.full(nodes, gate_v))
    error = abs(sheet / state["sheet"] - 1)
    largest_charge_error = max(largest_charge_error, error)
    assert error < 5e-4  # finite grid
    assert abs(psi[0] - state["surface"]) < 2e-5
    assert abs(psi[nodes // 2] - state["centre"]) < 2e-5
on_state, off_state = states[1.0], states[0.2]

# Ordinary Newton in beta, started at beta = 1, leaves the interval.
b = 1.0
b_value = math.log(b) - math.log(math.cos(b)) + 2*r_film*b*math.tan(b)
b_slope = (1 / b + math.tan(b)
           + 2 * r_film * (math.tan(b) + b / math.cos(b)**2))
beta_naive = b + (on_state["u"] - b_value) / b_slope
assert beta_naive > math.pi / 2 and math.cos(beta_naive) < 0

# Fermi-Dirac statistics with the same low-density limit.
mass_dos = (mass_l * mass_t**2) ** (1 / 3)
nc = 12 * (mass_dos * vt300 / (4 * math.pi * hbar2_2m)) ** 1.5
ec0 = vt300 * math.log(nc / ni300)
eta_grid = np.linspace(-40, 25, 651)
y = np.linspace(0, 10, 2001)
fermi_values = np.array([
    4 / math.sqrt(math.pi) * np.sum(y**2 * expit(eta - y**2)) * (y[1] - y[0])
    for eta in eta_grid])
log_fermi = CubicSpline(eta_grid, np.log(fermi_values))


def fermi_density(psi):
    eta = (psi - ec0) / vt300
    n = nc * np.exp(log_fermi(eta))
    return n, n * log_fermi(eta, 1) / vt300


# Six silicon valleys: (number, confinement mass, in-plane density mass).
valleys = ((2, mass_l, mass_t), (4, mass_t, math.sqrt(mass_l * mass_t)))


def subbands(psi):
    strengths, energies, probabilities = [], [], []
    for number, mass_z, mass_plane in valleys:
        hop = hbar2_2m / (mass_z * step_nm**2)
        diagonal = 2 * hop + ec0 - psi[1:-1]
        e, v = eigh_tridiagonal(diagonal, np.full(nodes - 3, -hop),
                                select="i", select_range=(0, 13))
        p = np.zeros((len(e), nodes))
        p[:, 1:-1] = v.T**2 / step_nm
        strength = number * mass_plane * vt300 / (2 * math.pi * hbar2_2m)
        strengths.append(np.full(len(e), strength))
        energies.append(e)
        probabilities.append(p)
    return (np.concatenate(strengths), np.concatenate(energies),
            np.vstack(probabilities))


def quantum_film(gate_v):
    psi, _ = solve_poisson(fermi_density, gate_v, np.full(nodes, gate_v))
    for _ in range(80):
        old = psi.copy()
        strength, energy, probability = subbands(old)
        weighted = strength[:, None] * probability

        def density(trial):
            x = (trial - old - energy[:, None]) / vt300
            n = np.sum(weighted * np.logaddexp(0, x), axis=0)
            dn = np.sum(weighted * expit(x), axis=0) / vt300
            return n, dn

        psi, sheet = solve_poisson(density, gate_v, old)
        if np.max(np.abs(psi - old)) < 1e-7:
            return psi, sheet, float(np.min(energy))
    raise RuntimeError("Schroedinger-Poisson iteration did not converge")


_, sheet_fermi = solve_poisson(fermi_density, 1.0, np.full(nodes, 1.0))
psi_q, sheet_q, lowest_energy = quantum_film(1.0)
_, sheet_q_off, _ = quantum_film(0.2)
assert sheet_q < sheet_fermi < on_state["sheet"]

# In weak inversion the film is a flat box with analytic levels.
box_sheet = 0.0
for number, mass_z, mass_plane in valleys:
    levels = hbar2_2m / mass_z * (np.arange(1, 61) * math.pi / film_nm)**2
    strength = number * mass_plane * vt300 / (2 * math.pi * hbar2_2m)
    box_sheet += strength * np.sum(np.exp((0.2 - ec0 - levels) / vt300))
assert abs(sheet_q_off / box_sheet - 1) < 1e-3

# Order-of-magnitude WKB gate current from the lowest subband.
oxide_drop_q = 1.0 - psi_q[0]
oxide_field_q = oxide_drop_q / oxide_nm
level_height = lowest_energy - (ec0 - psi_q[0])
surface_field_q = cox * oxide_drop_q / eps_s
action = quad(lambda x: 2 * math.sqrt(mass_oxide / hbar2_2m * (
    barrier_ev - level_height - oxide_field_q * x)), 0, oxide_nm)[0]
momentum = math.sqrt(2 * mass_l * sc.m_e * level_height * sc.e)
round_trip = 2 * momentum / (sc.e * surface_field_q * 1e9)
gate_current = sc.e * sheet_q / 2 * TO_CM2 * math.exp(-action) / round_trip

# Temperature and small background doping.
hot_temperature = 358.0
vt_hot = sc.k * hot_temperature / sc.e
ni_hot = ni300 * (hot_temperature / temperature)**1.5 * math.exp(
    gap_ev / 2 * (1 / vt300 - 1 / vt_hot))
hot_off, hot_on = (film_state(v, vt_hot, ni_hot) for v in (0.2, 1.0))
doping_cm3 = 1e15
doping_shift = doping_cm3 * 1e-21 * film_nm / (2 * cox)
hole_ratio = math.exp(-2 * off_state["centre"] / vt300)
oxide_field = (1.0 - on_state["surface"]) / oxide_nm * 10
surface_density = ni300 * math.exp(on_state["surface"] / vt300) * 1e21

print(f"film {film_nm:.1f} nm, oxide {oxide_nm:.1f} nm, T {temperature:.0f} K")
print(f"relative permittivities: film {k_silicon}, oxide {k_oxide}")
print(f"n_i = {ni_cm3:.2e} cm^-3; vt = {vt300*1000:.3f} mV")
print(f"r = {r_film:.4f}; c = {on_state['c']:.5f} (dimensionless)")
print("Vg/V      u          z       beta/rad  pi/2-beta  N/cm^-2   evals")
for gate_v, s in states.items():
    print(f"{gate_v:.1f} {s['u']:10.5f} {s['z']:10.6f} {s['beta']:10.6f}"
          f" {s['gap']:10.6f} {s['sheet']*TO_CM2:.4e} {len(s['history'])}")
low, high = bracket(on_state["u"], r_film)
print(f"bracket in z at 1.0 V: {low:.6f} to {high:.6f}")
print("iteration at 1.0 V: index, z, residual (dimensionless)")
for index, (z, residual) in enumerate(on_state["history"]):
    print(f"{index} {z:.12f} {residual:.3e}")
print(f"surface, centre potential at 1.0 V: {on_state['surface']:.5f},"
      f" {on_state['centre']:.5f} V")
print(f"unprotected beta step from 1 rad: {beta_naive:.5f} rad")
print(f"tan of stored pi/2: {math.tan(math.pi/2):.4e}")
print(f"largest relative tan error from stored beta: {beta_storage_error:.2e}")
print(f"unbounded z step at u=1e6: {unbounded_z:.3e}")
print(f"wide-range cases: {case_count}")
print(f"most evaluations, high/low start: {most_evaluations[False]},"
      f" {most_evaluations[True]}")
print(f"total bisections, high/low start: {total_bisections[False]},"
      f" {total_bisections[True]}")
print(f"largest relative N difference from grid: {largest_charge_error:.2e}")
print(f"oxide field at 1.0 V: {oxide_field:.3f} MV/cm")
print(f"surface density, Nc: {surface_density:.3e}, {nc*1e21:.3e} cm^-3")
print(f"N at 1.0 V, Fermi-Dirac: {sheet_fermi*TO_CM2:.4e} cm^-2")
print(f"N at 1.0 V, Schroedinger-Poisson: {sheet_q*TO_CM2:.4e} cm^-2")
print(f"changes from Boltzmann: {100*(sheet_fermi/on_state['sheet']-1):.2f},"
      f" {100*(sheet_q/on_state['sheet']-1):.2f} percent")
print(f"quantum/classical N at 0.2 V: {sheet_q_off/off_state['sheet']:.4f}")
print(f"silicon masses l,t: {mass_l}, {mass_t} electron masses")
print(f"oxide barrier {barrier_ev} eV, mass {mass_oxide} electron masses")
print(f"WKB gate current, each gate: {gate_current:.1e} A/cm^2")
print(f"hole/electron ratio at 0.2 V: {hole_ratio:.2e}")
print(f"doping {doping_cm3:.1e} cm^-3: oxide-drop change {doping_shift*1000:.4f} mV")
print(f"at {hot_temperature:.0f} K: n_i {ni_hot*1e21:.3e} cm^-3,"
      f" using gap {gap_ev} eV")
print(f"hot/300 K N ratio at 0.2, 1.0 V:"
      f" {hot_off['sheet']/off_state['sheet']:.3f},"
      f" {hot_on['sheet']/on_state['sheet']:.4f}")
print("tests ok")
```

Running it gives:

```
film 10.0 nm, oxide 1.5 nm, T 300 K
relative permittivities: film 11.7, oxide 3.9
n_i = 1.00e+10 cm^-3; vt = 25.852 mV
r = 0.4500; c = 9.35564 (dimensionless)
Vg/V      u          z       beta/rad  pi/2-beta  N/cm^-2   evals
0.2   -5.48747  -5.487489   0.004138   1.566658 2.2900e+07 2
0.4   -1.61930  -1.657528   0.188350   1.382446 4.8009e+10 4
0.6    2.24888   0.513439   1.031529   0.539267 2.3050e+12 6
0.8    6.11705   1.332492   1.312854   0.257942 6.6546e+12 6
1.0    9.98522   1.817501   1.409771   0.161025 1.1606e+13 6
bracket in z at 1.0 V: -0.346273 to 2.648031
iteration at 1.0 V: index, z, residual (dimensionless)
0 2.648031036234 1.214e+01
1 2.070061857555 2.770e+00
2 1.844223000411 2.643e-01
3 1.817815286629 3.076e-03
4 1.817500696997 4.288e-07
5 1.817500653126 8.882e-15
surface, centre potential at 1.0 V: 0.59613, 0.50148 V
unprotected beta step from 1 rad: 2.13148 rad
tan of stored pi/2: 1.6331e+16
largest relative tan error from stored beta: 7.11e-03
unbounded z step at u=1e6: 5.582e+05
wide-range cases: 45
most evaluations, high/low start: 18, 11
total bisections, high/low start: 0, 63
largest relative N difference from grid: 1.12e-05
oxide field at 1.0 V: 2.692 MV/cm
surface density, Nc: 1.034e+20, 2.738e+19 cm^-3
N at 1.0 V, Fermi-Dirac: 1.1271e+13 cm^-2
N at 1.0 V, Schroedinger-Poisson: 9.1998e+12 cm^-2
changes from Boltzmann: -2.89, -20.73 percent
quantum/classical N at 0.2 V: 0.5960
silicon masses l,t: 0.916, 0.19 electron masses
oxide barrier 3.1 eV, mass 0.4 electron masses
WKB gate current, each gate: 1.9e+00 A/cm^2
hole/electron ratio at 0.2 V: 1.91e-07
doping 1.0e+15 cm^-3: oxide-drop change 0.0348 mV
at 358 K: n_i 4.358e+11 cm^-3, using gap 1.12 eV
hot/300 K N ratio at 0.2, 1.0 V: 12.439, 1.0137
tests ok
```
